**Interface-trap conductance: single level and continuum**

For a single level, $G_p/\omega=C_t\,\omega\tau_t/(1+\omega^2\tau_t^2)$; for a uniform continuum, $G_p/\omega=q^2D_{it}\ln(1+x^2)/(2x)$ with $x=\omega\tau$. Here $G_p$ is the parallel conductance per area, $\omega$ the angular frequency, $D_{it}$ the trap density per area and energy, $\tau$ the inverse capture rate at the surface, $C_t$ the single-level capacitance, and $\tau_t$ equals $\tau$ times the occupation. The program integrates the nonlinear rate equation in time and asserts that its small-signal Fourier response agrees with both formulas; for the continuum the largest relative difference is $2.1\times10^{-5}$. It also asserts the uniform weighting of relaxation times, the Lambert-function peak, the finite-band formula and the recovery of $G_p$ from a series circuit with the oxide. At equal low-frequency capacitance, the output shows a continuum peak 20 % lower than that of a level at the Fermi energy, with a frequency only 1 % lower. Gaussian potential fluctuations of 20 and 40 mV lower and broaden the continuum peak further, which the program asserts for both cases.

## Program and output

```python
"""Parallel conductance of interface traps in a depleted n-type MOS capacitor.

Results under test (Gp = parallel conductance per area, w = angular frequency):
  single level: Gp/w = Ct * w*tt/(1+(w*tt)^2), Ct = q^2 Nt f(1-f)/kT, tt = f*tau
  continuum:    Gp/w = q^2 Dit * ln(1+x^2)/(2x), x = w*tau
tau = 1/(capture coefficient * surface electron density), f = occupation,
Nt = traps per area, Dit = traps per area and energy, u = (E-EF)/kT.
Reduced response y = (trap charge amplitude)/(q^2 Dit * potential amplitude);
its real part gives the capacitance, minus its imaginary part gives Gp/w.
Lengths are in cm, energies in eV, capacitances in F/cm2 unless printed otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw


def occupation(u):
    return 1.0 / (1.0 + np.exp(u))


def simulate(u, x, amplitude, steps=600):
    """Fourier response of the nonlinear rate equation, time in units of tau.

    amplitude is the ac surface potential divided by kT/q.
    The trapezoidal rule stays stable for fast-emitting levels.
    """
    emission = np.exp(u)
    f = occupation(u)
    theta = 2 * np.pi * np.arange(steps + 1) / steps
    capture = np.exp(amplitude * np.sin(theta))
    half = np.pi / (x * steps)
    periods = int(np.ceil(3 * x)) + 3
    total = np.zeros(len(u), dtype=complex)
    for period in range(periods):
        for j in range(steps):
            old, new = capture[j], capture[j + 1]
            f = (f * (1 - half * (old + emission)) + half * (old + new)) / (
                1 + half * (new + emission))
            if period == periods - 1:
                total += f * (np.sin(theta[j + 1]) + 1j * np.cos(theta[j + 1]))
    return 2 * total / (steps * amplitude)


def continuum_y(x):
    return np.log(1 + 1j * x) / (1j * x)


def continuum_g(x):
    return np.log1p(x * x) / (2 * x)


def debye_g(x):
    return x / (1 + x * x)


def find_peak(function):
    result = minimize_scalar(lambda s: -function(np.exp(s)), bounds=(-4, 8),
                             method="bounded", options={"xatol": 1e-10})
    return np.exp(result.x), -result.fun


def width_decades(function):
    position, height = find_peak(function)
    centre = np.log(position)
    shifted = lambda s: function(np.exp(s)) - height / 2
    low = brentq(shifted, centre - 12, centre)
    high = brentq(shifted, centre, centre + 12)
    return (high - low) / np.log(10)


level_grid = np.linspace(-40, 40, 1601)
level_step = level_grid[1] - level_grid[0]


def summed_g(x, density_slope=0.0, capture_slope=0.0):
    """Sum of single levels; slopes are logarithmic derivatives per kT."""
    f = occupation(level_grid)
    local_x = x * np.exp(-capture_slope * level_grid)
    weight = f * (1 - f) * np.exp(density_slope * level_grid)
    return level_step * np.sum(weight * debye_g(local_x * f))


# Single levels: time integration against the Debye formula and its maximum.
for u_level in (-1.5, 0.0, 1.5):
    f_level = occupation(u_level)
    responses = []
    for factor in (0.8, 1.0, 1.25):
        x_level = factor / f_level
        y_level = simulate(np.array([u_level]), x_level, 0.02)[0]
        y_formula = f_level * (1 - f_level) / (1 + 1j * x_level * f_level)
        assert abs(y_level - y_formula) < 1e-3 * abs(y_formula)
        responses.append(-y_level.imag)
    assert responses[1] > max(responses[0], responses[2])
    assert abs(responses[1] / (f_level * (1 - f_level) / 2) - 1) < 1e-3

# Continuum: many levels integrated in time against the logarithm.
time_levels = np.linspace(-18, 18, 241)
time_step_u = time_levels[1] - time_levels[0]
largest_error = 0.0
for x_test in (0.3, 2.0, 8.0):
    y_sum = time_step_u * np.sum(simulate(time_levels, x_test, 0.02))
    y_formula = continuum_y(x_test)
    largest_error = max(largest_error, abs(y_sum / y_formula - 1))
    y_parts = np.arctan(x_test) / x_test - 1j * continuum_g(x_test)
    assert abs(y_sum - y_parts) < 1e-3 * abs(y_parts)
assert largest_error < 1e-3

# Relaxation times f*tau carry uniform weight between 0 and tau.
for share in (0.1, 0.3, 0.8):
    weight_below = quad(lambda u: occupation(u) * (1 - occupation(u)),
                        np.log(1 / share - 1), 40)[0]
    assert abs(weight_below - share) < 1e-7

# Peak from the sum over levels against the Lambert-function solution.
x_peak = np.sqrt(-2 / lambertw(-2 * np.exp(-2)).real - 1)
height = continuum_g(x_peak)
x_sum, height_sum = find_peak(summed_g)
assert abs(x_sum / x_peak - 1) < 1e-5
assert abs(height_sum / height - 1) < 1e-8
assert height < 0.5


def band_g(x, width):
    """Uniform band centred on EF; width is in units of kT."""
    upper = occupation(-width / 2)
    lower = occupation(width / 2)
    return np.log((1 + (x * upper)**2) / (1 + (x * lower)**2)) / (2 * x)


for width in (0.5, 4.0, 12.0):
    direct = quad(lambda u: occupation(u) * (1 - occupation(u))
                  * debye_g(2 * occupation(u)), -width / 2, width / 2)[0]
    assert abs(direct / band_g(2.0, width) - 1) < 1e-8

# Worked example: rough typical silicon parameters.
q = sc.e
temperature = 300.0
kT = sc.k * temperature / q
Nc, ni = 2.8e19, 1.0e10
donors, fermi_depth = 1e16, 0.35
cross_section, velocity = 1e-16, 1e7
Dit, oxide_nm = 1e12, 5.0
eps0 = sc.epsilon_0 / 100
ns = Nc * np.exp(-fermi_depth / kT)
capture_coefficient = cross_section * velocity
tau = 1 / (capture_coefficient * ns)
Cit = q * Dit
Nt = 4 * kT * Dit
Cox = 3.9 * eps0 / (oxide_nm * 1e-7)
bending = fermi_depth - kT * np.log(Nc / donors)
Cd = np.sqrt(q * 11.7 * eps0 * donors / (2 * (bending - kT)))
freq_cont = x_peak / (2 * np.pi * tau)
freq_single = 2 / (2 * np.pi * tau)


def measured(x):
    """Complex measured capacitance: oxide in series with semiconductor."""
    semiconductor = Cd + Cit * continuum_y(x)
    return Cox * semiconductor / (Cox + semiconductor)


for x_test in (0.2, x_peak, 20.0):
    admittance_over_w = 1j * measured(x_test)
    Gm, Cm = admittance_over_w.real, admittance_over_w.imag
    recovered = Gm * Cox**2 / (Gm**2 + (Cox - Cm)**2)
    assert abs(recovered / (Cit * continuum_g(x_test)) - 1) < 1e-9
x_raw, height_raw = find_peak(lambda x: -measured(x).imag)

print("INPUTS AND INTERMEDIATE VALUES")
print(f"Temperature: {temperature:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"Nc: {Nc:.1e} cm^-3; donors: {donors:.1e} cm^-3")
print(f"Surface EC-EF: {fermi_depth:.2f} eV; band bending: {bending:.3f} eV")
print(f"Cross-section: {cross_section:.1e} cm2; velocity: {velocity:.1e} cm/s")
print(f"Surface electron density: {ns:.3e} cm^-3")
print(f"Capture time tau: {tau*1e6:.2f} us")
print(f"Dit: {Dit:.1e} cm^-2 eV^-1; q^2 Dit: {Cit*1e6:.4f} uF/cm2")
print(f"Single-level Nt = 4 kT Dit: {Nt:.3e} cm^-2")
print(f"Oxide: {oxide_nm:.1f} nm; Cox: {Cox*1e6:.4f} uF/cm2")
print(f"Depletion capacitance: {Cd*1e6:.4f} uF/cm2")
print("PEAKS")
print(f"Continuum peak omega*tau: {x_peak:.4f}")
print(f"Continuum height/(q^2 Dit): {height:.4f}; inverse: {1/height:.4f}")
print(f"Single level at EF: height {Cit/2*1e6:.4f} uF/cm2")
print(f"Continuum: height {Cit*height*1e6:.4f} uF/cm2")
print(f"Single level at EF: frequency {freq_single/1e3:.3f} kHz")
print(f"Continuum: frequency {freq_cont/1e3:.3f} kHz")
print(f"Height change: {(2*height-1)*100:.2f} %")
print(f"Frequency change: {(x_peak/2-1)*100:.2f} %")
width_single, width_cont = width_decades(debye_g), width_decades(continuum_g)
assert width_cont > width_single
print(f"Full width at half height, single: {width_single:.3f} decades")
print(f"Full width at half height, continuum: {width_cont:.3f} decades")
print(f"Dit read with factor 2: {2*height*Dit:.3e} cm^-2 eV^-1")
print(f"tau read with omega*tau=1: {tau/x_peak*1e6:.2f} us")
print(f"Energy width of f(1-f): {4*np.arccosh(np.sqrt(2))*kT*1e3:.1f} meV")
print(f"Largest error, time integration vs log law: {largest_error:.1e}")
print(f"Uncorrected Gm/omega peak: {height_raw*1e6:.4f} uF/cm2")
print(f"Uncorrected peak frequency: {x_raw/(2*np.pi*tau)/1e3:.3f} kHz")

print("BIAS: LEVEL FIXED AT EC-0.35 eV, AGAINST CONTINUUM")
n1 = Nc * np.exp(-fermi_depth / kT)
for depth in (0.30, 0.35, 0.40):
    n_bias = Nc * np.exp(-depth / kT)
    f_bias = occupation((depth - fermi_depth) / kT)
    rate = capture_coefficient * n_bias / f_bias
    assert abs(rate / (capture_coefficient * (n_bias + n1)) - 1) < 1e-10
    h_bias = q * Nt / kT * f_bias * (1 - f_bias) / 2
    f_cont_bias = x_peak * capture_coefficient * n_bias / (2 * np.pi)
    print(f"EC-EF {depth:.2f} eV: f0 {f_bias:.3f}, single {h_bias*1e6:.4f} uF/cm2, "
          f"{rate/(2*np.pi)/1e3:.2f} kHz; cont. {f_cont_bias/1e3:.2f} kHz")

print("SAME Nt SPREAD OVER A BAND CENTRED ON EF")
previous = Cit / 2
for band in (0.05, 0.10, 0.30):
    x_band, g_band = find_peak(lambda x: band_g(x, band / kT))
    h_band = q * Nt / band * g_band
    assert h_band < previous
    previous = h_band
    print(f"Width {band:.2f} eV: height {h_band*1e6:.4f} uF/cm2, "
          f"omega*tau {x_band:.3f}")

print("NEGLECTED EFFECTS")
for sigma_mV in (20.0, 40.0):
    sigma = sigma_mV * 1e-3 / kT
    shifts = np.linspace(-8 * sigma, 8 * sigma, 801)
    weights = np.exp(-shifts**2 / (2 * sigma**2))
    weights /= weights.sum()
    smeared = lambda x: np.sum(weights * continuum_g(x * np.exp(-shifts)))
    x_fluct, h_fluct = find_peak(smeared)
    w_fluct = width_decades(smeared)
    assert h_fluct < height and w_fluct > width_cont
    print(f"Potential spread {sigma_mV:.0f} mV: height/(q^2 Dit) {h_fluct:.4f}, "
          f"omega*tau {x_fluct:.3f}, width {w_fluct:.3f} decades")
slope_energy = 0.1
x_den, h_den = find_peak(lambda x: summed_g(x, density_slope=kT / slope_energy))
x_cap, h_cap = find_peak(lambda x: summed_g(x, capture_slope=kT / slope_energy))
print(f"Dit rising e-fold per {slope_energy:.1f} eV: height {h_den:.4f}, "
      f"omega*tau {x_den:.3f}")
print(f"Cross-section rising e-fold per {slope_energy:.1f} eV: height {h_cap:.4f}, "
      f"omega*tau {x_cap:.3f}")
gate_mV = 25.0
surface_mV = gate_mV * abs(Cox / (Cox + Cd + Cit * continuum_y(x_peak)))
y_large = time_step_u * np.sum(simulate(time_levels, x_peak, surface_mV*1e-3/kT))
print(f"Gate ac amplitude {gate_mV:.0f} mV: surface {surface_mV:.1f} mV, "
      f"Gp change {(-y_large.imag/height-1)*100:.2f} %")
mobility, wafer_cm = 1200.0, 0.05
resistance = wafer_cm / (q * donors * mobility)
series_loss = 2 * np.pi * freq_cont * abs(measured(x_peak))**2 * resistance
print(f"Wafer {wafer_cm*1e4:.0f} um, mobility {mobility:.0f} cm2/Vs: "
      f"Rs {resistance:.4f} ohm cm2")
print(f"Series-resistance part of Gm/omega: "
      f"{series_loss/(-measured(x_peak).imag)*100:.3f} %")
border_density, barrier, oxide_mass = 1e18, 3.5, 0.4
kappa = np.sqrt(2 * oxide_mass * sc.m_e * barrier * q) / sc.hbar / 100
border_integral = quad(lambda s: np.log1p(s*s) / (2*s*s), x_peak, np.inf)[0]
border_share = border_density / (2 * kappa) * border_integral / (Dit * height)
print(f"Border traps {border_density:.0e} cm^-3 eV^-1, barrier {barrier:.1f} eV, "
      f"mass {oxide_mass:.1f} m0: {border_share*100:.2f} % of peak")
print(f"Hole/electron capture-rate ratio (ni {ni:.0e} cm^-3): {(ni/ns)**2:.1e}")
print(f"Carrier degeneracy correction ns/(2^1.5 Nc): {ns/(2**1.5*Nc):.1e}")
hot = 350.0
hot_ratio = (hot / temperature)**2 * np.exp(
    fermi_depth / kT * (1 - temperature / hot))
print(f"At {hot:.0f} K, same EC-EF: continuum peak {freq_cont*hot_ratio/1e3:.1f} kHz")
print("finished without a failed check")
```

It prints:

```
INPUTS AND INTERMEDIATE VALUES
Temperature: 300 K; kT: 25.85 meV
Nc: 2.8e+19 cm^-3; donors: 1.0e+16 cm^-3
Surface EC-EF: 0.35 eV; band bending: 0.145 eV
Cross-section: 1.0e-16 cm2; velocity: 1.0e+07 cm/s
Surface electron density: 3.693e+13 cm^-3
Capture time tau: 27.08 us
Dit: 1.0e+12 cm^-2 eV^-1; q^2 Dit: 0.1602 uF/cm2
Single-level Nt = 4 kT Dit: 1.034e+11 cm^-2
Oxide: 5.0 nm; Cox: 0.6906 uF/cm2
Depletion capacitance: 0.0835 uF/cm2
PEAKS
Continuum peak omega*tau: 1.9803
Continuum height/(q^2 Dit): 0.4024; inverse: 2.4853
Single level at EF: height 0.0801 uF/cm2
Continuum: height 0.0645 uF/cm2
Single level at EF: frequency 11.756 kHz
Continuum: frequency 11.640 kHz
Height change: -19.53 %
Frequency change: -0.99 %
Full width at half height, single: 1.144 decades
Full width at half height, continuum: 1.457 decades
Dit read with factor 2: 8.047e+11 cm^-2 eV^-1
tau read with omega*tau=1: 13.67 us
Energy width of f(1-f): 91.1 meV
Largest error, time integration vs log law: 2.1e-05
Uncorrected Gm/omega peak: 0.0416 uF/cm2
Uncorrected peak frequency: 14.654 kHz
BIAS: LEVEL FIXED AT EC-0.35 eV, AGAINST CONTINUUM
EC-EF 0.30 eV: f0 0.874, single 0.0354 uF/cm2, 46.54 kHz; cont. 80.52 kHz
EC-EF 0.35 eV: f0 0.500, single 0.0801 uF/cm2, 11.76 kHz; cont. 11.64 kHz
EC-EF 0.40 eV: f0 0.126, single 0.0354 uF/cm2, 6.73 kHz; cont. 1.68 kHz
SAME Nt SPREAD OVER A BAND CENTRED ON EF
Width 0.05 eV: height 0.0718 uF/cm2, omega*tau 2.062
Width 0.10 eV: height 0.0555 uF/cm2, omega*tau 2.110
Width 0.30 eV: height 0.0222 uF/cm2, omega*tau 1.986
NEGLECTED EFFECTS
Potential spread 20 mV: height/(q^2 Dit) 0.3496, omega*tau 2.158, width 1.731 decades
Potential spread 40 mV: height/(q^2 Dit) 0.2730, omega*tau 2.349, width 2.288 decades
Dit rising e-fold per 0.1 eV: height 0.4008, omega*tau 2.699
Cross-section rising e-fold per 0.1 eV: height 0.3407, omega*tau 1.727
Gate ac amplitude 25 mV: surface 19.9 mV, Gp change -5.07 %
Wafer 500 um, mobility 1200 cm2/Vs: Rs 0.0260 ohm cm2
Series-resistance part of Gm/omega: 0.100 %
Border traps 1e+18 cm^-3 eV^-1, barrier 3.5 eV, mass 0.4 m0: 1.78 % of peak
Hole/electron capture-rate ratio (ni 1e+10 cm^-3): 7.3e-08
Carrier degeneracy correction ns/(2^1.5 Nc): 4.7e-07
At 350 K, same EC-EF: continuum peak 109.6 kHz
finished without a failed check
```
